# Gauge covariance of nonlocal potentials, the velocity operator and Fock exchange: a program that tests the result

```python
# Result under test (atomic units, electron charge -1, H=(p+A)^2/2+Vloc+V):
# a nonlocal kernel V(r,r') needs the phase exp(-i int_{r'}^{r} A.dl) for gauge
# covariance (A->A+grad chi, psi->exp(-i chi) psi); the path is not fixed; the
# velocity is v = p + A + i[V,r]; Fock exchange K=-gamma*w gets the phase from
# the self-consistent density matrix gamma. O gauge origin, R projector centre,
# a uniform vector potential, S paramagnetic sum (E''(a) = N - S).
# Part 1: 2D sinc-grid model. Part 2: NH3 RHF, common gauge origin.
import numpy as np
from scipy.linalg import eigh
from scipy import constants as sc
from pyscf import gto, scf, ao2mo
scf.hf.MUTE_CHKFILE = True

n, h = 19, 0.55
g = h*(np.arange(n)-(n-1)/2)
k = np.arange(n)[:, None]-np.arange(n)[None, :]
ks = np.where(k == 0, 1, k); sg = 1.0-2.0*(np.abs(k) % 2)
D1 = np.where(k == 0, 0.0, sg/(h*ks))
T1 = np.where(k == 0, np.pi**2/(6*h*h), sg/(h*h*ks**2))
I1 = np.eye(n)
X = np.repeat(g, n); Y = np.tile(g, n)
Px = -1j*np.kron(D1, I1); Py = -1j*np.kron(I1, D1)
T = np.kron(T1, I1)+np.kron(I1, T1)

def sym(B, O): return lambda x, y: (-0.5*B*(y-O[1])+0*x, 0.5*B*(x-O[0])+0*y)
def landau(B): return lambda x, y: (-B*y+0*x, 0*x+0*y)
def uniform(a): return lambda x, y: (a+0*x+0*y, 0*x+0*y)
def line(A, x0, y0, x1, y1, m=2):
    t, wt = np.polynomial.legendre.leggauss(m); s = 0
    for ti, wi in zip(0.5*(t+1), 0.5*wt):
        ax, ay = A(x0+ti*(x1-x0), y0+ti*(y1-y0))
        s = s+wi*(ax*(x1-x0)+ay*(y1-y0))
    return s
def phase(A, path, R):
    if path == 'none': return 0.0
    if path == 'straight': return line(A, X[None, :], Y[None, :], X[:, None], Y[:, None])
    return line(A, X, Y, R[0], R[1])[None, :]+line(A, R[0], R[1], X, Y)[:, None]
def hloc(A, wx, wy):
    ax, ay = A(X, Y)
    return (T+0.5*Px*(ax[:, None]+ax[None, :])+0.5*Py*(ay[:, None]+ay[None, :])
            + np.diag(0.5*(ax**2+ay**2+wx**2*X**2+wy**2*Y**2)))
def icomm(V, f): return 1j*V*(f[None, :]-f[:, None])      # kernel of i[V,f]
def low(H, m=1): return eigh(H, subset_by_index=[0, m-1])
dX2 = (X[:, None]-X[None, :])**2

B, wx, wy, Dp, sp = 0.5, 1.0, 1.5, -0.5, 0.8
R, O2 = (0.5, 0.3), (0.0, 2.0)
beta = np.exp(-((X-R[0])**2+(Y-R[1])**2)/(2*sp*sp)); beta /= np.linalg.norm(beta)
V0 = Dp*np.outer(beta, beta)
def VA(A, path): return V0*np.exp(-1j*phase(A, path, R))
def H(A, path): return hloc(A, wx, wy)+VA(A, path)
print(f"grid {n}x{n}, h={h} bohr; wx={wx}, wy={wy} Eh; D={Dp} Eh, s={sp} bohr")
BT = sc.physical_constants['atomic unit of mag. flux density'][0]
print(f"R={R} bohr, O'={O2} bohr, B={B} au = {B*BT:.4e} T, shift a={B*O2[1]/2} au")

# closed phase formulas and a nonlinear gauge function against quadrature
cr = lambda u, v: u[0]*v[1]-u[1]*v[0]
r, rp, O, Rv = map(np.array, ((1.1, -0.4), (-0.6, 0.9), (0.7, -0.4), R))
As = sym(B, O)
st = line(As, *rp, *r); tl = line(As, *rp, *Rv)+line(As, *Rv, *r)
assert abs(st-0.5*B*cr(rp-O, r-O)) < 1e-12 and abs(tl-0.5*B*cr(Rv-O, r-rp)) < 1e-12
assert abs(st-tl-0.5*B*cr(rp-Rv, r-Rv)) < 1e-12
Ag = lambda x, y: (As(x, y)[0]+np.cos(x)*y*y, As(x, y)[1]+2*y*np.sin(x))
chi = lambda q: np.sin(q[0])*q[1]**2
assert abs(line(Ag, *rp, *r, m=12)-st-(chi(r)-chi(rp))) < 1e-10

# ground state in three gauges
gauges = [(sym(B, (0, 0)), 0*X), (sym(B, O2), 0.5*B*(O2[1]*X-O2[0]*Y)), (landau(B), -0.5*B*X*Y)]
E = {}
for path in ('none', 'straight', 'twoleg'):
    res = [low(H(A, path)) for A, _ in gauges]
    E[path] = [e[0] for e, _ in res]
    print(f"E0 {path:8s} O=0, O', Landau: " + " ".join(f"{e:.6f}" for e in E[path])+" Eh")
    if path != 'none':
        assert np.ptp(E[path]) < 1e-5
        for (_, c), (_, ch) in zip(res, gauges):
            assert abs(abs(np.vdot(c[:, 0], np.exp(-1j*ch)*res[0][1][:, 0]))-1) < 1e-6
assert abs(E['none'][1]-E['none'][0]) > 1e-3 and abs(E['none'][2]-E['none'][0]) > 1e-4
assert abs(E['straight'][0]-E['twoleg'][0]) > 1e-4
print(f"no phase, E(O')-E(0) = {E['none'][1]-E['none'][0]:.6f} Eh")
print(f"straight minus two-leg = {E['straight'][0]-E['twoleg'][0]:.6f} Eh")

# velocity from time propagation in the field
A = gauges[0][0]; e, C = eigh(H(A, 'straight'))
p0 = np.exp(-((X-0.3)**2+(Y+0.2)**2)/2+0.8j*X); p0 /= np.linalg.norm(p0)
xt = lambda t: np.sum(X*abs(C@(np.exp(-1j*e*t)*(C.conj().T@p0)))**2)
dxdt = (xt(1e-3)-xt(-1e-3))/2e-3
vk = np.vdot(p0, Px@p0+A(X, Y)[0]*p0).real
vn = np.vdot(p0, icomm(VA(A, 'straight'), X)@p0).real
assert abs(dxdt-vk-vn) < 1e-5 and abs(vn) > 1e-2
print(f"packet at (0.3,-0.2) bohr, kx=0.8 au: d<x>/dt={dxdt:.6f} au")
print(f"  <px+Ax>={vk:.6f} au, <i[V,x]>={vn:.6f} au")

# first-order field coupling
d = 1e-4; ux, uy = (X-O[0])[:, None], (Y-O[1])[:, None]
vx, vy = icomm(V0, X), icomm(V0, Y)
form = {'straight': 0.5*(ux*(Py+vy)-uy*(Px+vx)),
        'twoleg': 0.5*(ux*Py-uy*Px+(R[0]-O[0])*vy-(R[1]-O[1])*vx)}
for path in form:
    assert abs((H(sym(d, O), path)-H(sym(-d, O), path))/(2*d)-form[path]).max() < 1e-6
assert abs(form['straight']-form['twoleg']).max() > 1e-4

# sum rules at zero field
e, C = eigh(H(uniform(0.0), 'none').real); c0 = C[:, 0]; de = e[1:]-e[0]
Sp = 2*np.sum(abs(C[:, 1:].T@(Px@c0))**2/de)
Sv = 2*np.sum(abs(C[:, 1:].T@((Px+vx)@c0))**2/de)
rhs = 1-c0@(dX2*V0)@c0
a = 0.01
curv = 2*(low(H(uniform(a), 'none'))[0][0]-e[0])/a**2
assert abs(Sv-rhs) < 1e-5 and abs(curv-(1-Sp)) < 1e-3 and abs(curv) > 1e-2
assert abs(low(H(uniform(0.3), 'twoleg'))[0][0]-e[0]) < 1e-6
print(f"B=0: E0={e[0]:.6f} Eh, S_v={Sv:.6f}, 1-<[x,[x,V]]>={rhs:.6f}")
print(f"  S_p={Sp:.6f}, E''(a) without phase={curv:.5f} au, 1-S_p={1-Sp:.5f}")

# spin-polarised Hartree-Fock on the grid, w=1/sqrt(r^2+1)
w = 1/np.sqrt(dX2+(Y[:, None]-Y[None, :])**2+1.0)
def hf(hc, ne, Cg=None):
    if abs(hc.imag).max() == 0: hc = hc.real
    Cc = low(hc, ne)[1] if Cg is None else Cg
    Fs, es = [], []
    for _ in range(80):
        P = Cc@Cc.conj().T
        G = np.diag(w@P.diagonal().real)-P*w
        F = hc+G; FP = (F@Cc)@Cc.conj().T; er = FP-FP.conj().T
        if abs(er).max() < 1e-9:
            return np.sum((hc+0.5*G)*P.T).real, P, F, low(F, ne)[1]
        Fs = (Fs+[F])[-6:]; es = (es+[er.ravel()])[-6:]; m = len(Fs)
        Em = np.array(es); Bm = (Em.conj()@Em.T).real
        M = np.ones((m+1, m+1)); M[:m, :m] = Bm/Bm.diagonal().max(); M[m, m] = 0
        b = np.zeros(m+1); b[m] = 1
        cf = np.linalg.lstsq(M, b, rcond=1e-13)[0][:m]
        Cc = low(sum(c*f for c, f in zip(cf, Fs)), ne)[1]
    raise RuntimeError("SCF not converged")

ne = 2
Ea, Pa, Fa, Ca = hf(hloc(gauges[0][0], wx, wy), ne)
Eb, Pb, _, _ = hf(hloc(gauges[1][0], wx, wy), ne)
u = np.exp(-1j*gauges[1][1])
err = abs(Pb-u[:, None]*Pa*u.conj()[None, :]).max()/abs(Pa).max()
raw = abs(Pb-Pa).max()/abs(Pa).max()
assert abs(Ea-Eb) < 1e-5 and err < 1e-3 and raw > 0.1
print(f"HF N={ne}, B={B} au: E(O=0)={Ea:.6f}, E(O')={Eb:.6f} Eh")
print(f"  gamma mismatch: with phase {err:.1e}, without {raw:.3f} (relative)")
ax, ay = gauges[0][0](X, Y)
Q = Y[:, None]*Px+X[:, None]*Py+np.diag(Y*ax+X*ay)      # int grad(xy).j
Kf = icomm(-Pa*w, X*Y)
jo = [np.vdot(Ca[:, i], Q@Ca[:, i]).real for i in range(ne)]
ko = [np.vdot(Ca[:, i], Kf@Ca[:, i]).real for i in range(ne)]
assert abs(sum(jo)) < 1e-5 and abs(jo[0]) > 1e-4
assert max(abs(p+q) for p, q in zip(jo, ko)) < 1e-5
print(f"  int grad(xy).j per orbital {jo[0]:.6f}, {jo[1]:.6f}; sum {sum(jo):.1e} au")

h0 = hloc(uniform(0.0), wx, wy)
E0, P0, F0, C0 = hf(h0, ne); K0 = -P0*w
E1, P1, _, _ = hf(hloc(uniform(a), wx, wy), ne, C0)
K1 = 1j*(-P1*w).imag/a
errK = abs(K1-icomm(K0, X)).max()/abs(icomm(K0, X)).max()
e, C = eigh(F0); o, v = C[:, :ne], C[:, ne:]; de = e[ne:, None]-e[None, :ne]
Su = 2*np.sum(abs(v.T@Px@o)**2/de)
Sv = 2*np.sum(abs(v.T@(Px+icomm(K0, X))@o)**2/de)
rhs = ne-np.sum(P0*dX2*K0)
cf = 2*(low(F0-h0+hloc(uniform(a), wx, wy), ne)[0].sum()-e[:ne].sum())/a**2
cc = 2*(E1-E0)/a**2
assert errK < 1e-3 and abs(cc) < 1e-3 and abs(cf-(ne-Su)) < 1e-3 and cf > 1e-2
assert abs(Sv-rhs) < 1e-5
print(f"HF B=0: E={E0:.6f} Eh; dK/da vs i[K,x] relative error {errK:.1e}")
print(f"  E''(a): coupled {cc:.1e}, frozen K {cf:.5f} au; S_unc={Su:.5f}")
print(f"  S_v={Sv:.5f}, N-<[x,[x,K]]>={rhs:.5f}")

# rotationally invariant gamma: which path does exchange take at first order?
wi, Bs, Oi = 1.2, 0.02, (0.0, 1.0)
_, Q0, _, Ci = hf(hloc(uniform(0.0), wi, wi), 3)
_, QB, _, _ = hf(hloc(sym(Bs, Oi), wi, wi), 3, Ci)
sc1 = abs(QB.imag).max()
dev = {p: abs(QB.imag+Q0*np.sin(phase(sym(Bs, Oi), p, (0, 0)))).max()/sc1
       for p in ('twoleg', 'straight')}
assert dev['twoleg'] < 5e-3 and dev['straight'] > 0.1
print(f"isotropic w={wi} Eh, N=3, B={Bs} au, O={Oi} bohr, Im gamma deviation:")
print(f"  two-leg {dev['twoleg']:.1e}, straight {dev['straight']:.3f} (relative)")

# NH3
rNH, ang = 1.91, 107.0
sth = 2*np.sin(np.radians(ang/2))/np.sqrt(3); cth = np.sqrt(1-sth*sth)
atoms = [('N', (0, 0, 0))]+[('H', (rNH*sth*np.cos(f), rNH*sth*np.sin(f), -rNH*cth))
                            for f in 2*np.pi*np.arange(3)/3]
def unc(el, extra):
    s = {(b[0], p[0]) for b in gto.basis.load('aug-cc-pvdz', el) for p in b[1:]}
    return [[l, [z, 1.0]] for l, z in sorted(s | set(extra))]
eps = np.zeros((3, 3, 3))
for i, j, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)): eps[i, j, l], eps[i, l, j] = 1, -1
al2 = sc.fine_structure**2
def nh3(basis, name):
    mol = gto.M(atom=atoms, unit='Bohr', basis=basis, verbose=0)
    mf = scf.RHF(mol); mf._eri = mol.intor('int2e', aosym='s8'); mf.conv_tol = 1e-10
    mf.kernel(); assert mf.converged
    Cm = mf.mo_coeff; no = mol.nelectron//2; nm = Cm.shape[1]; nao = mol.nao
    Co, Cv = Cm[:, :no], Cm[:, no:]; dm = 2*Co@Co.T
    er = ao2mo.general(mf._eri, (Co, Cm, Cm, Cm), compact=False).reshape(no, nm, nm, nm)
    De = (mf.mo_energy[no:, None]-mf.mo_energy[None, :no]).ravel(); nd = De.size
    M = np.diag(De)+(np.einsum('ibja->aibj', er[:, no:, :no, no:])
                     - np.einsum('ijab->aibj', er[:, :no, no:, no:])).reshape(nd, nd)
    assert np.linalg.eigvalsh(np.diag(De)-M).min() > -1e-8
    vo = lambda m: np.array([(Cv.T@q@Co).ravel() for q in m])
    grad = mol.intor('int1e_ipovlp').transpose(0, 2, 1)
    gp, xr = vo(grad), vo(mol.intor('int1e_r'))
    Mi = np.linalg.inv(M); Uc, Uu = gp@Mi, gp/De
    out = dict(Sc=4*np.sum(gp*Uc)/3, Su=4*np.sum(gp*Uu)/3, Sl=4*np.sum(De*xr**2)/3,
               dc=np.linalg.norm(Uc+xr)/np.linalg.norm(xr),
               du=np.linalg.norm(Uu+xr)/np.linalg.norm(xr))
    RK = mol.atom_coord(1)
    def rinv(pos):
        with mol.with_rinv_origin(pos): return np.sum(dm*mol.intor('int1e_rinv'))
    with mol.with_rinv_origin(RK):
        fld = 2*np.einsum('cmn,mn->c', mol.intor('int1e_iprinv', comp=3), dm)
        W = vo(np.einsum('cab,abmn->cmn', eps,
                         mol.intor('int1e_iprinvip', comp=9).reshape(3, 3, nao, nao)))
    dx = np.array([1e-3, 0, 0])
    assert abs((rinv(RK+dx)-rinv(RK-dx))/2e-3-fld[0]) < 1e-4
    L = {}; sig = {}
    print(f"{name}: {nao} AOs, E(RHF)={mf.e_tot:.6f} Eh")
    for lab, Og in (('N', mol.atom_coord(0)), ('H', RK)):
        with mol.with_common_orig(Og): L[lab] = mol.intor('int1e_cg_irxp', comp=3)
        gB = 0.5*vo(L[lab])
        dia = al2/3*(rinv(RK)+(RK-Og)@fld)*1e6
        pc = -4*al2/3*np.sum(gB*(W@Mi))*1e6; pu = -4*al2/3*np.sum(gB*W/De)*1e6
        sig[lab] = (dia+pc, dia+pu)
        print(f"  O at {lab}: dia {dia:.2f}, para cpl {pc:.2f}, para frozen {pu:.2f} ppm")
        print(f"    sigma(H) coupled {dia+pc:.2f}, frozen {dia+pu:.2f} ppm")
    assert abs(L['H']-L['N']+np.einsum('cab,a,bmn->cmn', eps, RK, grad)).max() < 1e-8
    out['oc'] = sig['H'][0]-sig['N'][0]; out['ou'] = sig['H'][1]-sig['N'][1]
    print(f"  origin change N->H: coupled {out['oc']:.2f}, frozen {out['ou']:.2f} ppm")
    print(f"  S coupled {out['Sc']:.3f}, frozen {out['Su']:.3f}, length {out['Sl']:.3f} (N={mol.nelectron})")
    print(f"  |U+x|/|x|: coupled {out['dc']:.3f}, frozen {out['du']:.3f}")
    return out
print(f"NH3: r(NH)={rNH} bohr, HNH={ang} deg, alpha^2={al2:.6e}")
exN, exH = [(1, 60.0), (2, 3.0)], [(1, 3.0)]
print(f"extra shells (l, exponent/bohr^-2): N {exN}, H {exH}")
s = nh3('cc-pvdz', 'cc-pVDZ')
b = nh3({'N': unc('N', exN), 'H': unc('H', exH)}, 'unc aug-cc-pVDZ+tight')
# finite-basis tolerances: covariance is only approached as the basis grows
assert abs(b['Sc']-10) < 0.7 and b['Su'] < b['Sc'] < b['Sl']
assert abs(b['Sc']-10) < abs(s['Sc']-10) and abs(b['oc']) < abs(s['oc'])
assert b['dc'] < 0.1 and b['du'] > 2*b['dc']
assert abs(b['oc']) < 0.5*abs(b['ou'])
print("checks complete")
```

Running it gives:

```
grid 19x19, h=0.55 bohr; wx=1.0, wy=1.5 Eh; D=-0.5 Eh, s=0.8 bohr
R=(0.5, 0.3) bohr, O'=(0.0, 2.0) bohr, B=0.5 au = 1.1753e+05 T, shift a=0.5 au
E0 none     O=0, O', Landau: 0.855221 0.883417 0.857328 Eh
E0 straight O=0, O', Landau: 0.858570 0.858570 0.858570 Eh
E0 twoleg   O=0, O', Landau: 0.855927 0.855927 0.855927 Eh
no phase, E(O')-E(0) = 0.028196 Eh
straight minus two-leg = 0.002643 Eh
packet at (0.3,-0.2) bohr, kx=0.8 au: d<x>/dt=1.036679 au
  <px+Ax>=0.850000 au, <i[V,x]>=0.186679 au
B=0: E0=0.830438 Eh, S_v=1.336214, 1-<[x,[x,V]]>=1.336214
  S_p=0.754120, E''(a) without phase=0.24588 au, 1-S_p=0.24588
HF N=2, B=0.5 au: E(O=0)=3.988156, E(O')=3.988156 Eh
  gamma mismatch: with phase 2.0e-06, without 0.332 (relative)
  int grad(xy).j per orbital -0.005369, 0.005369; sum 2.8e-09 au
HF B=0: E=4.008738 Eh; dK/da vs i[K,x] relative error 1.0e-04
  E''(a): coupled 2.3e-09, frozen K 0.61411 au; S_unc=1.38588
  S_v=2.88836, N-<[x,[x,K]]>=2.88836
isotropic w=1.2 Eh, N=3, B=0.02 au, O=(0.0, 1.0) bohr, Im gamma deviation:
  two-leg 4.6e-05, straight 0.734 (relative)
NH3: r(NH)=1.91 bohr, HNH=107.0 deg, alpha^2=5.325135e-05
extra shells (l, exponent/bohr^-2): N [(1, 60.0), (2, 3.0)], H [(1, 3.0)]
cc-pVDZ: 29 AOs, E(RHF)=-56.195617 Eh
  O at N: dia 24.99, para cpl 5.87, para frozen 4.16 ppm
    sigma(H) coupled 30.86, frozen 29.14 ppm
  O at H: dia 95.52, para cpl -43.24, para frozen -30.96 ppm
    sigma(H) coupled 52.27, frozen 64.55 ppm
  origin change N->H: coupled 21.41, frozen 35.41 ppm
  S coupled 6.821, frozen 4.726, length 13.457 (N=10)
  |U+x|/|x|: coupled 0.208, frozen 0.443
unc aug-cc-pVDZ+tight: 85 AOs, E(RHF)=-56.213667 Eh
  O at N: dia 24.49, para cpl 6.66, para frozen 4.79 ppm
    sigma(H) coupled 31.15, frozen 29.28 ppm
  O at H: dia 95.49, para cpl -62.84, para frozen -46.64 ppm
    sigma(H) coupled 32.65, frozen 48.86 ppm
  origin change N->H: coupled 1.50, frozen 19.57 ppm
  S coupled 9.886, frozen 6.901, length 14.851 (N=10)
  |U+x|/|x|: coupled 0.034, frozen 0.397
checks complete
```
